# Single-Scattering EXAFS of an Implanted Atom: Phase, Disorder and Loss: a program that tests the result

```python
"""Single-scattering K-edge EXAFS around an implanted atom.

Result under test (atomic units):
 chi = -N/(k R^2) exp(-2 kappa R - 2 k^2 sigma^2)
       * Im[F exp(2i(k R + delta1))]
k: photoelectron wave number; R: neighbour distance; N: neighbour count;
delta1: absorber p phase shift; F: curved-wave backscattering amplitude;
sigma^2: distance variance; kappa: amplitude decay rate per unit length.
F tends to the ordinary backscattering amplitude f(pi) at large R.
The example is the first neighbour shell of As in Si, with muffin-tin
potentials from free-atom densities.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.special import spherical_jn, spherical_yn, eval_legendre
from scipy.stats import gamma
from pyscf import gto, scf

ANG = physical_constants['Bohr radius'][0] * 1e10
EV = physical_constants['Hartree energy in eV'][0]
LMAX = 26
ELL = np.arange(LMAX + 1)


def phase_shifts(potential, cutoff, wave_numbers, keep=False):
    """Numerov integration on a logarithmic grid; potential ends at cutoff."""
    k = np.atleast_1d(wave_numbers)[:, None]
    step = 0.004
    r = cutoff * np.exp(step * np.arange(-3000, 21))
    v = np.where(np.arange(r.size) < 3000, potential(r), 0.0)
    centrifugal = (ELL[None, :] + 0.5)**2

    def curvature(i):
        return centrifugal + 2*r[i]**2*v[i] - (k*r[i])**2

    y = np.ones((k.size, ELL.size))
    g = curvature(0)
    p_old = (1 - step**2*g/12)*y
    y = y*np.exp((ELL + 0.5)*step)
    g = curvature(1)
    p = (1 - step**2*g/12)*y
    waves = [np.ones_like(y), y] if keep else None
    y_edge = None
    for i in range(2, r.size):
        p_new = 2*p - p_old + step**2*g*y
        g = curvature(i)
        y = p_new/(1 - step**2*g/12)
        p_old, p = p, p_new
        if i == 3000:
            y_edge = y.copy()
        if keep:
            waves.append(y)
    r1, r2 = r[3000], r[-1]
    w1, w2 = y_edge/np.sqrt(r1), y/np.sqrt(r2)
    j1, j2 = spherical_jn(ELL, k*r1), spherical_jn(ELL, k*r2)
    n1, n2 = spherical_yn(ELL, k*r1), spherical_yn(ELL, k*r2)
    delta = np.arctan2(w1*j2 - w2*j1, w1*n2 - w2*n1)
    if keep:
        return delta, r, v, np.array(waves)
    return delta


def curved_amplitude(k, delta, distance):
    z = (k*distance)[:, None]
    h = spherical_jn(ELL, z) + 1j*spherical_yn(ELL, z)
    hp = spherical_jn(ELL, z, True) + 1j*spherical_yn(ELL, z, True)
    geometry = z**2*np.exp(-2j*z)*(hp**2 + ELL*(ELL+1)*h**2/z**2)
    return np.sum((2*ELL+1)*np.exp(1j*delta)*np.sin(delta)*geometry,
                  axis=1)/k


def plane_amplitude(k, delta, cosine):
    return np.sum((2*ELL+1)*np.exp(1j*delta)*np.sin(delta)
                  * eval_legendre(ELL, cosine), axis=1)/k


# Absorption from its definition: outgoing response to the dipole source.
def central_potential(r):
    return -2*np.exp(-r**2)


def weak_potential(r):
    return -0.002*np.exp(-(r/0.6)**2)


def driven_response(k, eta):
    h = 0.003
    r = h*np.arange(1, 5001)
    kc = np.sqrt(k**2 + 2j*eta)

    def outgoing(x):
        return np.exp(1j*kc*x)*(1 + 1j/(kc*x))

    bands = np.zeros((3, r.size), complex)
    bands[0, 1:] = 1/(2*h**2)
    bands[2, :-1] = 1/(2*h**2)
    bands[1] = kc**2/2 - 1/r**2 - central_potential(r) - 1/h**2
    bands[1, -1] += outgoing(r[-1]+h)/outgoing(r[-1])/(2*h**2)
    source = r**2*np.exp(-3*r)
    u = solve_banded((1, 1), bands, source.astype(complex))
    background = 4*np.pi/3*trapezoid(source*u, r)
    return CubicSpline(r, u), background


gx, gw = np.polynomial.legendre.leggauss(60)
sx, sw = 1.5*(gx+1), 1.5*gw


def scattering_element(response, distance):
    x, mu = sx[:, None], gx[None, :]
    r = np.sqrt(distance**2 + x**2 + 2*distance*x*mu)
    weight = 2*np.pi*x**2*sw[:, None]*gw[None, :]
    return np.sum(weight*weak_potential(x)*(response(r)/r)**2)/3


k_test = np.array([2.0])
response, background = driven_response(2.0, 0.0)
d_center = phase_shifts(central_potential, 5.0, k_test)[0, 1]
d_weak = phase_shifts(weak_potential, 3.0, k_test)
direct, derived = [], []
for distance in np.linspace(6.0, 8.0, 9):
    direct.append(scattering_element(response, distance).imag
                  / background.imag)
    amp = curved_amplitude(k_test, d_weak, distance)[0]
    derived.append(-(amp*np.exp(2j*(2*distance+d_center))).imag
                   / (2*distance**2))
direct, derived = np.array(direct), np.array(derived)
definition_error = np.max(abs(direct-derived))/np.max(abs(direct))
assert definition_error < 0.01

eta_test = 0.05
lossy, _ = driven_response(2.0, eta_test)
loss_ratio = abs(scattering_element(lossy, 10.)
                 / scattering_element(lossy, 6.)
                 / (scattering_element(response, 10.)
                    / scattering_element(response, 6.)))
loss_formula = np.exp(-2*eta_test/2*(10-6))
assert abs(loss_ratio/loss_formula-1) < 0.01


# Free-atom densities and muffin-tin potentials.
radial = np.geomspace(1e-5, 30, 1200)
mu, weight_mu = np.polynomial.legendre.leggauss(6)
phi = 2*np.pi*np.arange(8)/8
directions = np.array([[np.sqrt(1-m*m)*np.cos(p),
                       np.sqrt(1-m*m)*np.sin(p), m]
                       for m in mu for p in phi])
angle_weights = np.repeat(weight_mu/2, 8)/8


def spherical_density(mf):
    dm = np.asarray(mf.make_rdm1()).sum(axis=0)
    density = np.zeros_like(radial)
    for direction, weight in zip(directions, angle_weights):
        ao = mf.mol.eval_gto('GTOval_sph', radial[:, None]*direction)
        density += weight*np.sum((ao@dm)*ao, axis=1)
    count = trapezoid(4*np.pi*radial**3*density, np.log(radial))
    assert abs(count-mf.mol.nelectron) < 0.01
    return np.maximum(density, 0)


def muffin_tin(charge, density, cutoff, exchange=True):
    x = np.log(radial)
    inside = cumulative_trapezoid(4*np.pi*radial**3*density, x, initial=0)
    outside = cumulative_trapezoid(4*np.pi*radial**2*density, x, initial=0)
    v = (-charge+inside)/radial + outside[-1]-outside
    if exchange:
        v -= (3*density/np.pi)**(1/3)
    curve = CubicSpline(x, radial*v)
    edge = curve(np.log(cutoff))/cutoff
    return lambda r: np.where(r < cutoff, curve(np.log(r))/r-edge, 0.0)


def ground_atom(symbol, spin):
    mol = gto.M(atom=symbol, basis='def2-tzvp', spin=spin, verbose=0)
    mf = scf.UHF(mol)
    mf.max_cycle = 150
    mf.kernel()
    if not mf.converged:
        mf = mf.newton()
        mf.kernel(mf.mo_coeff, mf.mo_occ)
    assert mf.converged
    return mf


silicon = ground_atom('Si', 2)
arsenic = ground_atom('As', 3)
ion = gto.M(atom='As', basis='def2-tzvp', charge=1, spin=4, verbose=0)
hole_occ = np.array(arsenic.mo_occ, copy=True)
hole_occ[1, np.argmin(arsenic.mo_energy[1])] = 0
hole = scf.UHF(ion)
hole.max_cycle = 200
hole = scf.addons.mom_occ(hole, arsenic.mo_coeff, hole_occ)
hole.kernel(hole.make_rdm1(arsenic.mo_coeff, hole_occ))
assert hole.converged
overlap = arsenic.mol.intor('int1e_ovlp')
passive = 1.0
for spin in range(2):
    initial = arsenic.mo_coeff[spin][:, hole_occ[spin] > 0]
    final = hole.mo_coeff[spin][:, hole.mo_occ[spin] > 0]
    passive *= np.linalg.det(initial.T@overlap@final)**2

R_A, N, S2_A, S2_DAMAGED_A = 2.40, 4, 0.004, 0.007
MFP_A, WIDTH_EV = 8.0, 2.0
R, S2 = R_A/ANG, S2_A/ANG**2
k_A = 3 + 0.1*np.arange(111)
k = k_A*ANG
rho_si, rho_as = spherical_density(silicon), spherical_density(arsenic)
rho_hole = spherical_density(hole)
v_si = muffin_tin(14, rho_si, R/2)
v_as = muffin_tin(33, rho_as, R/2)
d_si = phase_shifts(v_si, R/2, k)
d_as = phase_shifts(v_as, R/2, k)
delta1 = np.unwrap(2*d_as[:, 1])/2

# Integral identity for the strong silicon scatterer.
ik = 50
d_one, r_one, v_one, waves = phase_shifts(v_si, R/2, k[ik:ik+1], True)
for l in range(7):
    radial_wave = waves[:, 0, l]/np.sqrt(r_one)
    j = spherical_jn(l, k[ik]*r_one)
    n = spherical_yn(l, k[ik]*r_one)
    target = np.cos(d_one[0, l])*j-np.sin(d_one[0, l])*n
    ends = [3000, -1]
    norm = (np.sum(target[ends]*radial_wave[ends])
            / np.sum(radial_wave[ends]**2))
    integral = trapezoid(r_one**3*j*v_one*norm*radial_wave, np.log(r_one))
    assert abs(-2*k[ik]*integral-np.sin(d_one[0, l])) < 1e-3

f_back = plane_amplitude(k, d_si, -1)
f_curved = curved_amplitude(k, d_si, R)
errors = []
for distance_A in (400., 800.):
    trial = curved_amplitude(k[ik:ik+1], d_si[ik:ik+1], distance_A/ANG)[0]
    errors.append(abs(trial-f_back[ik]))
assert 1.8 < errors[0]/errors[1] < 2.2

# A tetrahedral shell has the isotropic polarization weight.
bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
polarization = np.array([0.2, 0.5, 0.7])
polarization /= np.linalg.norm(polarization)
assert abs(np.sum((bonds@polarization)**2)-N) < 1e-12

# Lorentzian lifetime broadening, computed as an energy average.
eta = WIDTH_EV/2/EV
energies = np.linspace(0, 60, 600001)
center = k[ik]**2/2
line = eta/np.pi/((energies-center)**2+eta**2)
broadened = abs(trapezoid(line*np.exp(2j*R*np.sqrt(2*energies)), energies))
lifetime_factor = np.exp(-2*eta*R/k[ik])
assert abs(broadened-lifetime_factor) < 0.005

kappa = ANG/(2*MFP_A) + eta/k
nodes, node_weights = np.polynomial.hermite.hermgauss(24)
node_weights = node_weights/np.sqrt(np.pi)


def averaged_signal(variance):
    result = np.zeros(k.size, complex)
    for x, weight in zip(nodes, node_weights):
        distance = R+np.sqrt(2*variance)*x
        amp = curved_amplitude(k, d_si, distance)
        result += weight*N*amp*np.exp(2j*(k*distance+delta1)
                                      - 2*kappa*distance)/(k*distance**2)
    return result


attenuation = np.exp(-2*kappa*R)
disorder = np.exp(-2*k**2*S2)
small_phase = -4*k*S2*(1/R+kappa)
formula = (N*f_curved*attenuation*disorder
           * np.exp(2j*(k*R+delta1))/(k*R**2))
numerical = averaged_signal(S2)
average_error = (np.max(abs(numerical-formula*np.exp(1j*small_phase)))
                 / np.max(abs(numerical)))
simple_error = np.max(abs(numerical-formula))/np.max(abs(numerical))
assert average_error < 0.05

i12 = 90
sample_R = R+np.sqrt(2*S2)*nodes
gaussian_average = np.sum(node_weights*np.exp(
    (2j*k[i12]-2*kappa[i12])*sample_R)/sample_R**2)
gaussian_formula = (np.exp((2j*k[i12]-2*kappa[i12])*R)
                    * disorder[i12]*np.exp(1j*small_phase[i12])/R**2)
assert abs(gaussian_average/gaussian_formula-1) < 0.01

# Three-dimensional relative motion changes the mean distance.
u = np.sqrt(2*S2)*nodes
ux, uy, uz = np.meshgrid(u, u, u, indexing='ij')
weights3 = (node_weights[:, None, None]*node_weights[None, :, None]
            * node_weights[None, None, :])
length = np.sqrt(ux**2+uy**2+(R+uz)**2)
mean_shift = np.sum(weights3*length)-R
assert abs(mean_shift/(S2/R)-1) < 0.02
motion = np.sum(weights3*np.exp(2j*k[i12]*length))
motion_formula = np.exp(2j*k[i12]*(R+S2/R))*disorder[i12]
assert abs(motion/motion_formula-1) < 0.01

# A skewed distribution tests the third-cumulant phase.
C3_A = 5e-5
scale = C3_A/(2*S2_A)
shape = S2_A/scale**2
x = np.linspace(0, 1.5, 30001)
skew_average = trapezoid(gamma.pdf(x, shape, scale=scale)
                         * np.exp(2j*k_A[i12]*(x-shape*scale)), x)
skew_phase = -4*k_A[i12]**3*C3_A/3
assert abs(np.angle(skew_average)-skew_phase) < 0.005

# Recover distance and disorder change from averaged signals.
chi = -numerical.imag
window = np.sin(np.pi*(k_A-3)/11)**2*k_A**2
trial_R = np.arange(1.2, 3.5, 0.001)


def transform_peak(correction):
    kernel = np.exp(-2j*trial_R[:, None]*k_A[None, :]
                    - 1j*correction[None, :])
    return trial_R[np.argmax(abs(kernel@(window*chi)))]


peak_raw = transform_peak(np.zeros_like(k))
peak_plane = transform_peak(2*delta1+np.angle(f_back))
peak_curved = transform_peak(2*delta1+np.angle(f_curved))
assert abs(peak_curved-R_A) < 0.01
damaged = averaged_signal(S2_DAMAGED_A/ANG**2)
recovered_change = np.polyfit(k_A**2, np.log(abs(numerical/damaged)), 1)[0]/2
assert abs(recovered_change-(S2_DAMAGED_A-S2_A)) < 0.0003

# Sizes of some neglected effects at k = 8 inverse angstrom.
# The triangles join two first-shell neighbours; paths that reach outer
# shells are not estimated, and they can be larger.
one_k = k[ik:ik+1]
v_hole = muffin_tin(33, rho_hole, R/2)
d_hole = phase_shifts(v_hole, R/2, one_k)
hole_phase = np.angle(np.exp(2j*(d_hole[0, 1]-d_as[ik, 1])))
d_si_static = phase_shifts(muffin_tin(14, rho_si, R/2, False), R/2, one_k)
d_as_static = phase_shifts(muffin_tin(33, rho_as, R/2, False), R/2, one_k)
f_static = curved_amplitude(one_k, d_si_static, R)[0]
exchange_phase = np.angle(f_curved[ik]*np.exp(2j*d_as[ik, 1])
                          / (f_static*np.exp(2j*d_as_static[0, 1])))
f_center = plane_amplitude(one_k, d_as[ik:ik+1], -1)[0]
repeat = abs(f_back[ik]*f_center)/R**2*attenuation[ik]
side = np.sqrt(8/3)*R
f_side = plane_amplitude(one_k, d_si[ik:ik+1], -np.sqrt(2/3))[0]
triangle = abs(f_side)**2/(side*abs(f_back[ik]))*np.exp(-kappa[ik]*side)

print(f"As-Si distance R = {R_A:.2f} angstrom; neighbours N = {N}")
print(f"muffin-tin radius = {R_A/2:.2f} angstrom")
print(f"annealed sigma^2 = {S2_A:.4f} angstrom^2")
print(f"damaged sigma^2 = {S2_DAMAGED_A:.4f} angstrom^2")
print(f"intensity mean free path = {MFP_A:.1f} angstrom")
print(f"core-hole full width = {WIDTH_EV:.1f} eV")
print("k [1/A], energy [eV], |f(pi)| [A], |F| [A], arg F [rad]")
for i in (10, 30, 50, 70, 90):
    print(f"{k_A[i]:4.1f} {k[i]**2/2*EV:7.1f} {abs(f_back[i])*ANG:8.4f} "
          f"{abs(f_curved[i])*ANG:8.4f} {np.angle(f_curved[i]):8.3f}")
print("k [1/A], delta1 mod pi [rad], loss, disorder, chi formula, chi average")
for i in (10, 30, 50, 70, 90):
    print(f"{k_A[i]:4.1f} {delta1[i]%np.pi:7.3f} {attenuation[i]:7.4f} "
          f"{disorder[i]:7.4f} {-formula[i].imag:9.5f} {chi[i]:9.5f}")
print(f"kappa at k=8/A = {kappa[ik]/ANG:.5f} 1/angstrom")
print(f"lambda=1/kappa at k=8/A = {ANG/kappa[ik]:.2f} angstrom")
print(f"core-hole damping at k=8/A = {lifetime_factor:.4f}")
print(f"definition test, relative error = {definition_error:.2e}")
print(f"loss test: direct = {loss_ratio:.5f}, formula = {loss_formula:.5f}")
print(f"disorder error, simple formula / peak = {simple_error:.4f}")
print(f"disorder error, with small phase / peak = {average_error:.4f}")
print(f"small disorder phase at k=12/A = {small_phase[i12]:.4f} rad")
print(f"transverse-motion mean shift = {mean_shift*ANG:.5f} angstrom")
print(f"raw transform peak = {peak_raw:.3f} angstrom")
print(f"plane-wave corrected peak = {peak_plane:.3f} angstrom")
print(f"curved-wave corrected peak = {peak_curved:.3f} angstrom")
print(f"recovered change of sigma^2 = {recovered_change:.5f} angstrom^2")
print(f"damaged/annealed amplitude at k=10/A = "
      f"{abs(damaged[70]/numerical[70]):.4f}")
print(f"plane-wave relative error at k=8/A = "
      f"{abs(f_back[ik]/f_curved[ik]-1):.4f}")
print(f"local-exchange phase effect at k=8/A = {exchange_phase:.3f} rad")
print(f"free-ion core-hole phase effect at k=8/A = {hole_phase:.3f} rad")
print(f"free-ion passive-electron overlap squared = {passive:.4f}")
print(f"repeated/single scattering at k=8/A = {repeat:.4f}")
print(f"first-shell triangle/single scattering at k=8/A = {triangle:.4f}")
print(f"triangle half path = {(R+side/2)*ANG:.3f} angstrom")
print(f"chosen third cumulant = {C3_A:.1e} angstrom^3")
print(f"third-cumulant phase at k=12/A = {skew_phase:.4f} rad")
print("all assertions hold")
```

Printed output:

```
As-Si distance R = 2.40 angstrom; neighbours N = 4
muffin-tin radius = 1.20 angstrom
annealed sigma^2 = 0.0040 angstrom^2
damaged sigma^2 = 0.0070 angstrom^2
intensity mean free path = 8.0 angstrom
core-hole full width = 2.0 eV
k [1/A], energy [eV], |f(pi)| [A], |F| [A], arg F [rad]
 4.0    61.0   1.0377   0.9409    2.612
 6.0   137.2   0.6836   0.6130    2.218
 8.0   243.8   0.3947   0.3544    1.755
10.0   381.0   0.2408   0.2190    1.307
12.0   548.6   0.1551   0.1431    0.896
k [1/A], delta1 mod pi [rad], loss, disorder, chi formula, chi average
 4.0   0.314  0.6329  0.8799   0.03946   0.03744
 6.0   2.890  0.6670  0.7498   0.02782   0.02903
 8.0   2.428  0.6847  0.5993  -0.01081  -0.01047
10.0   2.045  0.6956  0.4493  -0.00004  -0.00040
12.0   1.718  0.7029  0.3160   0.00144   0.00154
kappa at k=8/A = 0.07890 1/angstrom
lambda=1/kappa at k=8/A = 12.67 angstrom
core-hole damping at k=8/A = 0.9243
definition test, relative error = 9.15e-04
loss test: direct = 0.81757, formula = 0.81873
disorder error, simple formula / peak = 0.0286
disorder error, with small phase / peak = 0.0143
small disorder phase at k=12/A = -0.0941 rad
transverse-motion mean shift = 0.00167 angstrom
raw transform peak = 2.069 angstrom
plane-wave corrected peak = 2.366 angstrom
curved-wave corrected peak = 2.396 angstrom
recovered change of sigma^2 = 0.00302 angstrom^2
damaged/annealed amplitude at k=10/A = 0.5502
plane-wave relative error at k=8/A = 0.2376
local-exchange phase effect at k=8/A = 1.182 rad
free-ion core-hole phase effect at k=8/A = 0.358 rad
free-ion passive-electron overlap squared = 0.7615
repeated/single scattering at k=8/A = 0.0371
first-shell triangle/single scattering at k=8/A = 0.0507
triangle half path = 4.360 angstrom
chosen third cumulant = 5.0e-05 angstrom^3
third-cumulant phase at k=12/A = -0.1152 rad
all assertions hold
```
